\section*{The Hubbard correction (U−J)/2 Tr[n(1−n)] and electron localization in oxides}

\section{An electron left behind by a missing oxygen atom}

When a neutral oxygen atom leaves a transition-metal oxide, two electrons that had been held by the oxide ion stay in the solid. In some oxides they remain mainly in the vacancy itself. In others they settle on individual metal ions, each changing its valence by one and distorting its surroundings, or they spread over many ions. The choice between the last two matters for a growing oxide layer, because a carrier bound to one ion moves by hops and a spread carrier moves as a band electron.

A semilocal density functional can choose wrongly. Its energy for a localized shell tends to be a convex function of the electron number, so that two half-filled sites cost less than one full and one empty site even where no physical mechanism favours sharing. The Hubbard correction acts against this. Below it is derived from an averaged Coulomb interaction, and its effect is then worked out for one electron shared by two metal sites.

\section{Setting and assumptions}

Consider a shell of $M$ orthonormal orbitals $|m\rangle$ on one metal ion, with $M=5$ for a $d$ shell. The spins are collinear, $\sigma=\uparrow,\downarrow$. If $\phi_i^\sigma$ are the occupied orbitals of the whole solid, the local density matrix and the mean electron number are
\begin{equation}
n^\sigma_{mm'}=\sum_{i\,\mathrm{occ}}\phi^\sigma_i(m)\,\phi^\sigma_i(m')^*,
\qquad N_\sigma=\mathrm{Tr}\,n^\sigma ,
\label{n}
\end{equation}
where $\phi_i^\sigma(m)=\langle m|\phi_i^\sigma\rangle$. Hatted symbols $\hat N_\sigma=\sum_m c^\dagger_{m\sigma}c_{m\sigma}$ are number operators. Energies are given in electronvolts, the natural unit for $U$.

\paragraph{Assumption A1 (averaged interaction).} The Coulomb operator $v$ for a pair of shell electrons is replaced by its mean over all pair states: $U$ for opposite spins, and $U-J$ for equal spins.

\paragraph{Assumption A2 (mean field).} The interaction is evaluated in a single Slater determinant of the whole solid.

\paragraph{Assumption A3 (double counting).} The semilocal functional already contains the same interaction energy, evaluated at the mean numbers $N_\sigma$. This is the fully localized form of double counting. It is a model of the functional and cannot be deduced from the functional's formula.

\paragraph{Theorem.} Under A1 to A3, the energy to be added to the semilocal functional is
\begin{equation}
E_U=\sum_\sigma\frac{U-J}{2}\,\mathrm{Tr}\left[n^\sigma(1-n^\sigma)\right].
\label{EU}
\end{equation}
For $U>J$ it is nonnegative, and it vanishes if and only if every eigenvalue of $n^\uparrow$ and $n^\downarrow$ is 0 or 1.

\section{The averaged interaction}

\paragraph{Lemma 1.} For a $d$ shell with Slater integrals $F_0,F_2,F_4$, the averages in A1 are $U=F_0$ and $J=(F_2+F_4)/14$.

\paragraph{Proof.} The radial integrals multiply the angular functions $P_k(\cos\gamma)$, where $\gamma$ is the angle between the two electrons. The sum of direct terms over all $m,m'$ contains the density $\sum_m|Y_{2m}|^2=5/4\pi$, which is spherical. Only $k=0$ survives, so the sum is $25F_0$. One up and one down electron have 25 pair states, hence $U=F_0$.

For exchange, the addition theorem gives $\sum_m Y_{2m}(1)Y_{2m}^*(2)=(5/4\pi)P_2(\cos\gamma)$. Since $\int\! d\Omega_1d\Omega_2\,f(\cos\gamma)=8\pi^2\int_{-1}^1 f(x)\,dx$, the sum of exchange terms is
\begin{equation}
\sum_{mm'}\langle mm'|v|m'm\rangle
=\frac{25}{2}\sum_k F_k\int_{-1}^{1}P_2(x)^2P_k(x)\,dx .
\end{equation}
With $P_2^2=\frac15P_0+\frac27P_2+\frac{18}{35}P_4$ and $\int_{-1}^1 P_k^2\,dx=2/(2k+1)$, the three integrals are $\frac25$, $\frac4{35}$ and $\frac4{35}$. The exchange sum is therefore $5F_0+\frac{10}{7}(F_2+F_4)$. Direct minus exchange vanishes for $m=m'$, and 20 ordered pairs with $m\neq m'$ remain:
\begin{equation}
U-J=\frac{25F_0-5F_0-\frac{10}{7}(F_2+F_4)}{20}
=F_0-\frac{F_2+F_4}{14}.
\end{equation}
Subtracting this from $U=F_0$ gives $J$. $\square$

Replacing $v$ by these constants in second quantization gives
\begin{equation}
\hat H=U\hat N_\uparrow\hat N_\downarrow
+\frac{U-J}{2}\sum_\sigma\hat N_\sigma(\hat N_\sigma-1),
\label{H}
\end{equation}
because there are $N_\uparrow N_\downarrow$ pairs of opposite spin and $N_\sigma(N_\sigma-1)/2$ pairs of each equal spin. The number operators do not depend on the choice of orbitals within the shell, so $\hat H$ is invariant under orbital rotations.

\paragraph{Remark (what the averaging discards).} Take the round values $F_0=4.0$, $F_2=8.6$ and $F_4=5.4$ eV. Then $J=14.0/14=1.0$ eV and $U-J=3.0$ eV, or 0.110 hartree. Diagonalizing the full Coulomb operator for two electrons of equal spin gives seven states at 2.49 eV and three at 4.20 eV. Their mean, $(7\times2.486+3\times4.200)/10=3.00$ eV, is $U-J$. The splitting of 1.71 eV, more than half of the mean, is absent from $\hat H$. The correction therefore cannot supply this multiplet structure.

\section{Number fluctuations in a determinant}

\paragraph{Lemma 2.} In a Slater determinant with collinear spins,
\begin{align}
\langle\hat N_\uparrow\hat N_\downarrow\rangle&=N_\uparrow N_\downarrow,
\label{updown}\\
\langle\hat N_\sigma(\hat N_\sigma-1)\rangle
&=N_\sigma^2-\mathrm{Tr}\left[(n^\sigma)^2\right].
\label{same}
\end{align}

\paragraph{Proof.} Suppress the index $\sigma$ for electrons of equal spin. Anticommuting $c_m$ past $c^\dagger_{m'}$ gives
\begin{equation}
c_m^\dagger c_m c_{m'}^\dagger c_{m'}
=\delta_{mm'}c_m^\dagger c_{m'}+c_m^\dagger c_{m'}^\dagger c_{m'}c_m .
\end{equation}
Summing over $m$ and $m'$ yields $\hat N(\hat N-1)=\sum_{mm'}c_m^\dagger c_{m'}^\dagger c_{m'}c_m$.

Now write $c_m=\sum_i\phi_i(m)a_i$, where $a_i$ removes an electron from orbital $i$ of the solid. Acting on the determinant, only occupied orbitals contribute, and for these
\begin{equation}
\langle a_k^\dagger a_l^\dagger a_j a_i\rangle
=\delta_{ki}\delta_{lj}-\delta_{kj}\delta_{li}.
\end{equation}
Inserting the expansion and using \eqref{n},
\begin{equation}
\langle c_m^\dagger c_{m'}^\dagger c_{m'}c_m\rangle
=n_{mm}n_{m'm'}-n_{m'm}n_{mm'} .
\end{equation}
The sum over $m,m'$ is \eqref{same}. For opposite spins the exchanged term is absent, since an up orbital has no overlap with a down orbital, and the direct term gives \eqref{updown}. $\square$

Equation \eqref{same} also gives the variance of the electron number in the shell:
\begin{equation}
\langle\hat N_\sigma^2\rangle-N_\sigma^2
=N_\sigma-\mathrm{Tr}\left[(n^\sigma)^2\right]
=\mathrm{Tr}\left[n^\sigma(1-n^\sigma)\right].
\label{var}
\end{equation}

\paragraph{Lemma 3.} The eigenvalues of $n^\sigma$ lie between 0 and 1.

\paragraph{Proof.} For a normalized shell orbital $|u\rangle$, the expectation value of $n^\sigma$ is $\sum_{i\,\mathrm{occ}}|\langle u|\phi_i^\sigma\rangle|^2$. It is a sum of squares, and by Bessel's inequality it does not exceed $\langle u|u\rangle=1$. Choosing $|u\rangle$ as an eigenvector proves the claim. $\square$

\section{Proof of the theorem}

By \eqref{H} and Lemma 2, the interaction energy of the determinant is
\begin{equation}
\langle\hat H\rangle=UN_\uparrow N_\downarrow
+\frac{U-J}{2}\sum_\sigma\left(N_\sigma^2-\mathrm{Tr}\left[(n^\sigma)^2\right]\right).
\end{equation}
By A3 the part already present in the functional is
\begin{equation}
E_{\mathrm{dc}}=UN_\uparrow N_\downarrow
+\frac{U-J}{2}\sum_\sigma\left(N_\sigma^2-N_\sigma\right).
\label{dc}
\end{equation}
In the difference, the terms in $N_\uparrow N_\downarrow$ and $N_\sigma^2$ cancel. What remains is $+N_\sigma-\mathrm{Tr}[(n^\sigma)^2]$ for each spin, multiplied by $(U-J)/2$, which is \eqref{EU}. In terms of the eigenvalues $\lambda_{a\sigma}$ of $n^\sigma$,
\begin{equation}
E_U=\frac{U-J}{2}\sum_{a\sigma}\lambda_{a\sigma}(1-\lambda_{a\sigma}).
\label{lambda}
\end{equation}
By Lemma 3 no term is negative when $U>J$, and a term is zero only at $\lambda=0$ or $1$. $\square$

By \eqref{var}, $E_U$ is the interaction energy associated with number fluctuations in the determinant. As an example, five $d$ orbitals were coupled to four outside orbitals in a randomly chosen complex determinant. Expanding it in all occupation patterns gave an interaction energy of 18.132 eV, against $E_{\mathrm{dc}}=16.645$ eV. The difference is 1.487 eV. The two traces are 0.614 and 0.377, and $1.5\times(0.614+0.377)=1.487$ eV, in agreement.

\section{What is penalized}

Each term of \eqref{lambda} is largest at $\lambda=1/2$, where it equals $(U-J)/8$. One spin of the shell can thus cost at most $M(U-J)/8$, which is 1.875 eV for the $d$ shell above.

\paragraph{Remark (eigenvalues, not diagonal elements).} Let three orbitals of the same ion hold one electron on average, with diagonal elements $1/3$ each. If this is a single electron in a coherent superposition of the three, $n$ has eigenvalues $1,0,0$ and $E_U=0$: the electron fills one rotated orbital. If instead $n=\frac13\mathbf 1$, as can happen when the shell is bonded to its neighbours, then
\begin{equation}
E_U=\frac{3.0}{2}\times3\times\frac13\times\frac23=1.0\ \mathrm{eV}.
\end{equation}
The diagonal elements are the same in both cases. Fractional eigenvalues caused by genuine covalent bonding are penalized too, because the formula does not ask why an eigenvalue is fractional.

\paragraph{Corollary 1 (potential).} A small Hermitian change $\delta n$ in one spin changes the energy by
\begin{align}
\delta E_U&=\frac{U-J}{2}\,\mathrm{Tr}\left[\delta n-\delta n\,n-n\,\delta n\right]
-\frac{U-J}{2}\,\mathrm{Tr}\left[(\delta n)^2\right]\nonumber\\
&=\mathrm{Tr}\left[V\delta n\right]-\frac{U-J}{2}\,\mathrm{Tr}\left[(\delta n)^2\right],
\quad V=(U-J)\left(\tfrac12-n\right),
\label{V}
\end{align}
where the cyclic property of the trace joins the two middle terms. A full local orbital is lowered by $(U-J)/2=1.5$ eV and an empty one is raised by 1.5 eV. For purely local levels this adds $U-J$ to the separation of full and empty levels. A level that contains oxygen character shifts at first order by its expectation value of $V$. This is smaller in size, because only the level's weight in the shell counts. If the shell orbital is also fractionally occupied, $V$ itself is reduced. At $\lambda=1/2$ the potential is zero. The quadratic term is negative, so half filling is a maximum of the penalty and not a stable point of it.

\paragraph{Corollary 2 (straight lines between integers).} Let $p$ orbitals of one spin be full and one more have occupation $x$, with $N_{-\sigma}$ fixed. The same-spin part of $E_{\mathrm{dc}}+E_U$ is
\begin{equation}
\frac{U-J}{2}\left[(p+x)(p+x-1)+x(1-x)\right]
=\frac{U-J}{2}\left[p(p-1)+2px\right].
\end{equation}
The parabola has become a straight line in $x$. This is the behaviour of a statistical mixture of shells with $p$ and $p+1$ electrons, whose energy is linear in the mixing weight. If the charge $x$ is instead divided equally among $q$ orbitals, the penalty is $x(1-x/q)$ in the same units, and a convex remainder $x^2(1-1/q)$ is left in the bracket. Likewise the product $UN_\uparrow N_\downarrow$ is untouched when both spins are fractional. The cure is therefore complete, within A1 to A3, for one fractional orbital and incomplete for several.

\section{One electron on two metal sites}

The penalty and the lattice distortion favour a localized electron, while hopping and the error of the base functional favour a shared one. A small model containing all four has one excess electron of fixed spin on two equivalent metal sites, with occupations $n_1=n$ and $n_2=1-n$. Each site is a shell with a single orbital. Let $U_{\mathrm{eff}}$ be the strength of the applied correction, and define $s=\sqrt{n(1-n)}$, which runs from 0 (localized) to $1/2$ (shared).

The four contributions are as follows.

\emph{Hopping.} For the orbital $(\sqrt{n},\sqrt{1-n})$ and hopping element $-t$, with $t>0$, the energy is $-2ts$.

\emph{Lattice.} A classical displacement $x_i$ at each site contributes $-gx_in_i+\kappa x_i^2/2$. Its minimum, at $x_i=gn_i/\kappa$, is $-E_pn_i^2$ with $E_p=g^2/2\kappa$. Since $n_1^2+n_2^2=1-2s^2$, the sum is $-E_p+2E_ps^2$.

\emph{Error of the base functional.} One electron does not repel itself, yet \eqref{dc} assigns it $(K/2)\sum_in_i(n_i-1)$, where $K$ is the curvature. Each product equals $-s^2$, so the error is $-Ks^2$, which favours sharing.

\emph{Correction.} By \eqref{EU}, the two sites add $2(U_{\mathrm{eff}}/2)s^2=U_{\mathrm{eff}}s^2$.

Together,
\begin{equation}
E=-E_p-2ts+As^2,\qquad A=U_{\mathrm{eff}}-K+2E_p .
\label{E}
\end{equation}

\paragraph{Proposition.} If $A\le2t$, the minimum of \eqref{E} is the shared state $n=1/2$. If $A>2t$, the electron localizes, with
\begin{equation}
n=\frac12\left(1+\sqrt{1-\frac{4t^2}{A^2}}\right),\qquad
E=-E_p-\frac{t^2}{A},
\label{loc}
\end{equation}
or with the two sites interchanged. The threshold is $U_{\mathrm{eff}}=K+2t-2E_p$.

\paragraph{Proof.} The derivative is $dE/ds=-2t+2As$. For $A\le2t$ it is negative at every $s<1/2$, so the minimum lies at the end point $s=1/2$, where $E=-E_p-t+A/4$. For $A>2t$ it vanishes at $s=t/A<1/2$, and the second derivative $2A$ is positive. Solving $n(1-n)=t^2/A^2$ for the larger root gives \eqref{loc}. The localized state lies below the shared one by
\begin{equation}
-t+\frac A4+\frac{t^2}{A}=\frac{(A-2t)^2}{4A}>0.\qquad\square
\label{gain}
\end{equation}

\paragraph{Remark (a symmetric start can mislead).} With $d=n_1-n_2$ one has $s=\frac12\sqrt{1-d^2}$, and for small $d$ the energy changes by $-(A-2t)d^2/4$. The shared state is stationary for every $A$ but is unstable when $A>2t$. A self-consistent calculation that keeps the two sites equivalent can therefore remain there; it needs an initial asymmetry to find the localized state.

\section{Numbers and their reading}

Take $t=0.2$ eV, $E_p=0.5$ eV and $K=U-J=3.0$ eV. The threshold is $3.0+0.4-1.0=2.4$ eV. With all else fixed, varying the correction gives

\begin{center}
\begin{tabular}{ccc}
$U_{\mathrm{eff}}$ (eV) & $n$ & $E$ (eV)\\
0.00 & 0.500 & $-1.200$\\
2.35 & 0.500 & $-0.613$\\
2.45 & 0.729 & $-0.589$\\
3.00 & 0.958 & $-0.540$\\
5.00 & 0.996 & $-0.513$
\end{tabular}
\end{center}

These values come from self-consistent diagonalization for $n$ and from direct minimization with explicit lattice displacements for $E$; both agree with the Proposition. The correction of 2.35 eV is substantial and still leaves the electron shared. A penalty on fractional occupation does not by itself enforce integer occupation.

At $U_{\mathrm{eff}}=K$ the correction cancels the self-interaction error, and $A=2E_p=1.0$ eV. Then $s=0.2$, $n=(1+\sqrt{0.84})/2=0.958$ and $E=-0.5-0.04=-0.54$ eV. What remains of \eqref{E} is the energy of a one-electron Hamiltonian in a classical lattice, so this is the exact adiabatic energy of the model. Minimizing the lowest eigenvalue plus the elastic energy over the displacements gives the same $-0.540$ eV. The uncorrected functional lies 0.66 eV below it.

The shared state at $U_{\mathrm{eff}}=K$ has $E=-0.45$ eV, so localization gains 0.09 eV, or 0.0033 hartree. The Hubbard penalty falls by much more, from $3.0\times0.25=0.75$ eV to $3.0\times0.04=0.12$ eV, but the base error changes by an equal and opposite amount. The net gain comes from the lattice, which contributes 0.21 eV, less 0.12 eV of lost hopping energy.

If the lattice coupling is removed, $E_p=0$ and $A=0$ at $U_{\mathrm{eff}}=K$, and the electron is shared equally, as it should be. A correction larger than $K+2t$ would localize it even then, for no physical reason. The 5 eV entry in the table shows the same excess in milder form: $n$ exceeds its correct model value of 0.958.

\section{Relation to real oxides}

The parameters here are round and describe no particular compound. In a solid $U-J$ is a screened value and depends on the projector orbitals that define $n$, so a value obtained with one set need not suit another. One assumption that real oxides break is the restriction to two sites. With $z$ neighbours, a spread electron can gain up to about $zt$ from hopping instead of $t$. At $U_{\mathrm{eff}}=K$, comparing an electron on one site with one spread over the whole lattice moves the condition for localization from $E_p>t$ to roughly $E_p>zt$, if the hopping energy of the localized state is neglected. This estimate is meant for two and three dimensions. On a chain it fails: a packet $w$ sites wide costs of order $t/w^2$ and gains of order $E_p/w$, so a classical lattice traps the electron, over many sites, at any $E_p$. For a simple cubic lattice with $z=6$ and $t=0.2$ eV the estimate asks for about 1.2 eV, or about 1.1 eV once the gain $t^2/2E_p$ per neighbour is kept, and the electron of the example, with $E_p=0.5$ eV, would stay spread. Once the curvature error is cancelled, $U-J$ drops out of this condition, and the lattice response is weighed only against the hopping energy $zt$ of the spread electron, which is half of the band width on a simple cubic lattice. In a calculation with $U_{\mathrm{eff}}\neq K$ the difference $U_{\mathrm{eff}}-K$ also enters. The attraction of the vacancy, also omitted here, can shift the balance further. Finally, the lattice was treated as classical. With quantized vibrations the ground state of two equivalent sites is a symmetric combination of the two localized states, and localization then means that transfer between them is slow.

\section*{Computed results}
\begin{verbatim}
Slater integral F0 = 4.00 eV
Slater integral F2 = 8.60 eV
Slater integral F4 = 5.40 eV
U = 4.0000 eV
J = 1.0000 eV
U-J = 3.0000 eV = 0.11025 hartree
same-spin pair energy, 7 states = 2.4857 eV
same-spin pair energy, 3 states = 4.2000 eV
determinant: mean N_up = 1.9186
determinant: mean N_down = 1.6256
Tr n(1-n), up = 0.6144
Tr n(1-n), down = 0.3771
determinant interaction energy = 18.1323 eV
double-counting energy = 16.6452 eV
their difference = 1.4872 eV
trace formula = 1.4872 eV
1 electron, 3 orbitals, mixture: 1.0000 eV
same diagonal, coherent: 0.0000 eV
largest penalty, d shell, one spin: 1.8750 eV
shift of full orbital = -1.5000 eV
shift of empty orbital = +1.5000 eV
hopping t = 0.20 eV
lattice relaxation energy Ep = 0.50 eV
base curvature K = 3.00 eV
threshold Ueff = 2.4000 eV
Ueff 0.00 eV: n = 0.5000, E = -1.2000 eV
Ueff 2.00 eV: n = 0.5000, E = -0.7000 eV
Ueff 2.35 eV: n = 0.5000, E = -0.6125 eV
Ueff 2.45 eV: n = 0.7291, E = -0.5889 eV
Ueff 3.00 eV: n = 0.9583, E = -0.5400 eV
Ueff 5.00 eV: n = 0.9955, E = -0.5133 eV
exact adiabatic energy = -0.5400 eV
shared state at Ueff=K = -0.4500 eV
localization gain = 0.0900 eV = 0.00331 hartree
Hubbard penalty, shared = 0.7500 eV
Hubbard penalty, localized = 0.1200 eV
no lattice coupling: n = 0.5000
\end{verbatim}
